**Transfer of tetragonal crystal-field parameters and overall splittings from Tb³⁺ to Yb³⁺**

For pure Hund multiplets $J=L+S$ and lattice factors $A_{kq}$ common to the series, the Stevens parameters $B_k^q=\theta_kA_{kq}\langle r^k\rangle$ are moved from a model Er³⁺ set to the other ions, with $\theta_k=2^k(2J-k)!\,Q_k/(2J)!$, $Q_k$ the sum of $\langle 3m|P_k|3m\rangle$ over the spin-down orbitals of the $M=J$ determinant, and $\langle r^k\rangle$ from a spherical LDA calculation with scalar ZORA in B-splines. The level variance is $\sigma^2=\sum_kg_k^2s_k^2$ with $g_k=\theta_k[\mathrm{Tr}(O_k^0)^2/(2J+1)]^{1/2}$ and $s_k$ the rank-$k$ field strength, and the overall splitting obeys $2\sigma\le\Delta\le\sqrt{2N}\sigma$, with the estimate $\sigma\sqrt{12(N-1)/(N+1)}$ for $N$ states or Kramers doublets. The program asserts that $\theta_kO_k^q$ equals the matrices built in the full 4f$^n$ determinant space from quadrature, that the trace formulas, the variance formula and the bounds hold for the example and for 1800 random fields, that the level Jacobian has rank 5 for Er and 3 for Yb, that the Landé gap holds, and that the $J$-mixing shifts fall by a factor between 6 and 15 when $\zeta$ is multiplied by ten. It also asserts the radial solver against hydrogenic 4f moments and spin–orbit constant $\zeta$, the ZORA–Dirac 1s relation, a pyscf calculation on Al³⁺ and a second basis, and the multipole expansion against angular quadrature. The output gives $\Delta$ = 241, 238, 166, 161, 221 and 233 cm⁻¹ for Tb to Yb, with $\Delta$ between 0.72 and 1.00 of the estimate, and a Yb/Er ratio of 71.5 for $\theta_6$ against 0.536 for $g_6$. Nonrelativistic moments and penetration change $\Delta$ by about 1 cm⁻¹ or less, $J$ mixing by up to 6 cm⁻¹, bond contraction by up to 14 cm⁻¹, and dropping the radial scaling by up to 44 cm⁻¹.

## Numerical verification

```python
# Transfer of crystal-field parameters along Tb3+..Yb3+ (4f^n, n=8..13, J=L+S), tetragonal site.
# H = sum B_kq O_kq, B_kq = theta_k a_kq, a_kq = A_kq <r^k>, A_kq common to the series.
# theta_k = 2^k (2J-k)! Q_k/(2J)!, Q_k = sum over spin-down m=3,2,.. of c_k(m) = <3m|P_k|3m>.
# sigma^2 = Tr H^2/(2J+1) = sum_k g_k^2 s_k^2, g_k = theta_k sqrt(T_k), T_k = Tr O_k0^2/(2J+1),
# s2^2=a20^2, s4^2=a40^2+a44^2/35, s6^2=a60^2+a64^2/63.  Overall splitting Delta obeys
# 2 sigma <= Delta <= sqrt(2N) sigma, estimate sigma sqrt(12(N-1)/(N+1)), N = levels or doublets.
# <r^k>, zeta: spherical LDA (Slater+VWN), scalar ZORA, B-splines. Energies cm^-1, lengths bohr.
import numpy as np, sympy as sp
from math import factorial as fac, sqrt, pi
from itertools import combinations
from scipy import constants as sc
from scipy.interpolate import BSpline
from scipy.linalg import eigh, cho_factor, cho_solve
from scipy.sparse import csr_matrix
from scipy.special import lpmv, eval_legendre
from sympy.physics.wigner import wigner_3j
from pyscf import gto, dft, lib
from pyscf.scf import hf
from pyscf.dft import libxc
hf.MUTE_CHKFILE = True
lib.num_threads(1)
C = 1/sc.fine_structure
HA_CM = sc.physical_constants['hartree-inverse meter relationship'][0]/100
CM_MEV = sc.h*sc.c*100/sc.e*1e3
KS = (2, 4, 6); NK = {2: 2, 4: 8, 6: 16}
KQ = [(2, 0), (4, 0), (4, 4), (6, 0), (6, 4)]
NORM = {(2, 0): 1, (4, 0): 1, (4, 4): 1/35, (6, 0): 1, (6, 4): 1/63}
IONS = {'Tb': 65, 'Dy': 66, 'Ho': 67, 'Er': 68, 'Tm': 69, 'Yb': 70}

# ---------------- radial solver ----------------
class Radial:
    def __init__(s, nint, rmax, deg=7):
        bp = np.r_[0, np.geomspace(2e-5, rmax, nint)]
        t = np.r_[[0]*deg, bp, [rmax]*deg]
        x, w = np.polynomial.legendre.leggauss(10)
        h = np.diff(bp)[:, None]/2
        s.r = (bp[:-1, None] + h*(x + 1)).ravel(); s.w = (h*w).ravel(); s.rmax = rmax
        spl = BSpline(t, np.eye(len(t) - deg - 1), deg)
        B, dB = spl(s.r)[:, 1:-1], spl(s.r, nu=1)[:, 1:-1]
        nrm = 1/np.sqrt(s.w @ B**2)
        s.B, s.dB = B*nrm, dB*nrm
        s.D = s.dB - s.B/s.r[:, None]
        s.S = s.quad(s.B, 1.0); s.stiff = cho_factor(s.quad(s.dB, 1.0))
    def quad(s, M, f):
        return M.T @ ((s.w*f)[:, None]*M)
    def solve(s, V, counts, Z, rel):
        K = C*C/(2*C*C - V) if rel else np.full_like(V, 0.5)
        T, Cn, Vm = s.quad(s.D, K), s.quad(s.B, K/s.r**2), s.quad(s.B, V)
        out = {}; nb = len(s.S)
        for l, n in counts.items():
            shift = -(Z/(l + 1))**2 - 10   # shift-invert keeps bound states accurate
            mu, v = eigh(s.S, T + l*(l + 1)*Cn + Vm - shift*s.S, subset_by_index=[nb - n, nb - 1])
            mu, v = mu[::-1], v[:, ::-1]
            v = v/np.sqrt(mu)
            out[l] = (shift + 1/mu, s.B @ v, s.dB @ v)
        return out
    def scf(s, Z, occ, rel):
        r = s.r; N = sum(sum(o) for o in occ.values())
        Vee = (N - 1)*(1 - 1/(1 + 0.53625*r*Z**(1/3)/0.8853)**2)/r
        wt = np.sqrt(s.w)*r*np.exp(-r/2); Vs, Rs = [], []
        for it in range(300):
            orb = s.solve(Vee - Z/r, {l: len(o) for l, o in occ.items()}, Z, rel)
            n = sum(orb[l][1]**2 @ np.array(o, float) for l, o in occ.items())
            VH = N/s.rmax + s.B @ cho_solve(s.stiff, s.B.T @ (s.w*n/r))/r
            vxc = np.ravel(libxc.eval_xc('lda,vwn', n/(4*pi*r*r), spin=0, deriv=1)[1][0])
            R = VH + vxc - Vee
            if np.linalg.norm(R*wt) < 1e-6:
                return orb, Vee - Z/r, n
            Vs, Rs = (Vs + [Vee])[-7:], (Rs + [R])[-7:]
            new = Vee + 0.3*R
            if len(Vs) > 1:
                dV, dR = np.diff(Vs, axis=0).T, np.diff(Rs, axis=0).T
                gam = np.linalg.lstsq(dR*wt[:, None], R*wt, rcond=1e-10)[0]
                new = new - (dV + 0.3*dR) @ gam
            Vee = new
        raise AssertionError('SCF not converged')
    def zeta(s, V, P, dP):   # 2<K'/r> after integration by parts
        return -2*s.w @ (V/(2*(2*C*C - V))*(2*P*dP/s.r - P*P/s.r**2))
    def ion(s, Z, rel):
        orb, V, _ = s.scf(Z, {0: [2]*5, 1: [6]*4, 2: [10]*2, 3: [Z - 57]}, rel)
        P, dP = orb[3][1][:, 0], orb[3][2][:, 0]
        return {k: s.w @ (P*P*s.r**k) for k in KS}, s.zeta(V, P, dP)*HA_CM, P*P

G = Radial(70, 25.0)
e, P, dP = G.solve(-10/G.r, {3: 1}, 10, False)[3]
assert abs(e[0] + 100/32) < 1e-7
for k in KS:
    assert abs(G.w @ (P[:, 0]**2*G.r**k)/(fac(8 + k)/fac(8)*0.2**k) - 1) < 1e-6
# Pauli hydrogenic zeta; the ZORA kernel differs by order V/c^2 ~ 5e-4
assert abs(G.zeta(-10/G.r, P[:, 0], dP[:, 0])/(1e4/(2*C*C*64*42)) - 1) < 2e-3
eD = C*C*(sqrt(1 - (70/C)**2) - 1)
assert abs(G.solve(-70/G.r, {0: 1}, 70, True)[0][0][0]/(2*C*C*eD/(2*C*C + eD)) - 1) < 1e-4
orb, _, nAl = G.scf(13, {0: [2, 2], 1: [6]}, False)
mol = gto.M(atom='Al 0 0 0', charge=3, verbose=0,
            basis={'Al': gto.etbs([(0, 24, 0.1, 2.0), (1, 16, 0.1, 2.0)])})
mf = dft.RKS(mol); mf.xc = 'lda,vwn'; mf.chkfile = None
mf.grids.atom_grid = (120, 110); mf.grids.prune = None; mf.kernel()
assert mf.converged and abs(mf.mo_energy[4] - orb[1][0][0]) < 1e-3
assert abs(np.sum(mf.make_rdm1()*mol.intor('int1e_r2'))/(G.w @ (nAl*G.r**2)) - 1) < 1e-3

rk, rk_nr, rk_pen, zeta = {}, {}, {}, {}
RLIG, SHRINK = 4.5, 0.005
xq, wq = np.polynomial.legendre.leggauss(400)
coul = 1/np.sqrt(G.r[:, None]**2 + RLIG**2 - 2*RLIG*G.r[:, None]*xq)
for s, Z in IONS.items():
    rk[s], zeta[s], P2 = G.ion(Z, True)
    rk_nr[s] = G.ion(Z, False)[0]; rk_pen[s] = {}
    for k in KS:
        exact = G.w @ (P2*((2*k + 1)/2*(coul @ (wq*eval_legendre(k, xq)))))
        form = G.w @ (P2*np.minimum(G.r, RLIG)**k/np.maximum(G.r, RLIG)**(k + 1))
        assert abs(exact/form - 1) < 1e-4
        rk_pen[s][k] = exact*RLIG**(k + 1)
        assert rk_pen[s][k] < rk[s][k]*(1 + 1e-4)
chk = Radial(58, 30.0).ion(68, True)[0]
names = list(IONS)
for k in KS:
    assert abs(chk[k]/rk['Er'][k] - 1) < 1e-4
    assert all(rk[a][k] > rk[b][k] for a, b in zip(names, names[1:]))
    for s in names:
        ratio = rk[s][k]/rk['Er'][k]
        assert abs(rk_nr[s][k]/rk_nr['Er'][k]/ratio - 1) < 0.08
        assert abs(rk_pen[s][k]/rk_pen['Er'][k]/ratio - 1) < 0.10
assert rk['Er'][6]/rk_nr['Er'][6] > 1.10

# ---------------- angular part ----------------
ms = [3, 2, 1, 0, -1, -2, -3]
ck = {k: {m: sp.nsimplify(sp.simplify((-1)**abs(m)*7*wigner_3j(3, k, 3, 0, 0, 0)
          * wigner_3j(3, k, 3, -m, 0, m))) for m in ms} for k in KS}
xa, wa = np.polynomial.legendre.leggauss(20); ph = np.arange(32)*2*pi/32
X, PH = np.meshgrid(xa, ph, indexing='ij'); W = wa[:, None]*2*pi/32*np.ones_like(PH)
def Y3(m):
    a = abs(m)
    y = sqrt(7/(4*pi)*fac(3 - a)/fac(3 + a))*lpmv(a, 3, X)*np.exp(1j*a*PH)
    return y if m >= 0 else (-1)**a*np.conj(y)
f44 = (1 - X**2)**2*np.cos(4*PH)
fang = {(2, 0): 3*X**2 - 1, (4, 0): 35*X**4 - 30*X**2 + 3, (4, 4): f44,
        (6, 0): 231*X**6 - 315*X**4 + 105*X**2 - 5, (6, 4): (11*X**2 - 1)*f44}
f1 = {kq: np.array([[np.sum(W*np.conj(Y3(a))*f*Y3(b)).real for b in ms] for a in ms])
      for kq, f in fang.items()}
for k in KS:
    assert np.allclose(np.diag(f1[(k, 0)]), [NK[k]*float(ck[k][m]) for m in ms], atol=1e-12)
def jops(twoJ):
    J = twoJ/2; m = J - np.arange(twoJ + 1)
    return np.diag(m), np.diag(np.sqrt(J*(J + 1) - m[:-1]*(m[:-1] - 1)), -1)
def stevens(twoJ):
    z, jm = jops(twoJ); m = np.diag(z); x = twoJ/2*(twoJ/2 + 1)
    j4 = np.linalg.matrix_power(jm, 4); j4 = j4 + j4.T; a = np.diag(11*m**2 - x - 38)
    return {(2, 0): np.diag(3*m**2 - x),
            (4, 0): np.diag(35*m**4 - (30*x - 25)*m**2 + 3*x*x - 6*x), (4, 4): j4/2,
            (6, 0): np.diag(231*m**6 - (315*x - 735)*m**4 + (105*x*x - 525*x + 294)*m**2
                            - 5*x**3 + 40*x*x - 60*x), (6, 4): (a @ j4 + j4 @ a)/4}
lz, lm = jops(6); sz, sm = jops(1)
one = {'L-': np.kron(np.eye(2), lm), 'S-': np.kron(sm, np.eye(7)),
       'ls': np.kron(sz, lz) + (np.kron(sm, lm.T) + np.kron(sm.T, lm))/2}
one.update({kq: np.kron(np.eye(2), f1[kq]) for kq in KQ})
def many_body(n):   # all one-body operators in the determinant space of 4f^n
    dets = [sum(1 << p for p in c) for c in combinations(range(14), n)]
    idx = {d: i for i, d in enumerate(dets)}; ent = []
    for i, d in enumerate(dets):
        for q in range(14):
            if d >> q & 1:
                d1 = d ^ (1 << q); s1 = (d1 & ((1 << q) - 1)).bit_count()
                for p in range(14):
                    if not d1 >> p & 1:
                        s2 = s1 + (d1 & ((1 << p) - 1)).bit_count()
                        ent.append((idx[d1 | 1 << p], i, p, q, 1 - 2*(s2 & 1)))
    E = np.array(ent); ops = {}
    for key, h in one.items():
        val = E[:, 4]*h[E[:, 2], E[:, 3]]; keep = abs(val) > 1e-13
        ops[key] = csr_matrix((val[keep], (E[keep, 0], E[keep, 1])), shape=(len(dets),)*2)
    top = np.zeros(len(dets)); top[idx[(1 << n) - 1]] = 1
    return ops, top
def ladder(op, v, count):
    out = [v]
    for _ in range(count - 1):
        v = op @ v; v = v/np.linalg.norm(v); out.append(v)
    assert np.linalg.norm(op @ v) < 1e-9
    return out

tJ, th, Q, g, O, term, Nlev = {}, {}, {}, {}, {}, {}, {}
for s, Z in IONS.items():
    n = Z - 57; L = sum(ms[:n - 7]); twoS = 14 - n; t = tJ[s] = 2*L + twoS
    Q[s] = {k: sum(ck[k][m] for m in ms[:n - 7]) for k in KS}
    th[s] = {k: Q[s][k]*sp.Rational(2**k*fac(t - k), fac(t)) for k in KS}
    O[s] = stevens(t); Nlev[s] = t + 1 if t % 2 == 0 else (t + 1)//2
    T = {k: NK[k]**2*fac(t + k + 1)/((2*k + 1)*4**k*fac(t - k)*(t + 1)) for k in KS}
    g[s] = {k: float(th[s][k])*sqrt(T[k]) for k in KS}
    for a in KQ:
        for b in KQ:
            tr = np.trace(O[s][a] @ O[s][b])/(t + 1)/sqrt(T[a[0]]*NORM[a]*T[b[0]]*NORM[b])
            assert abs(tr - (a == b)) < 1e-10
    ops, top = many_body(n)
    assert np.linalg.norm(ops['L-'].T @ top) + np.linalg.norm(ops['S-'].T @ top) < 1e-12
    U = np.array(ladder(ops['L-'] + ops['S-'], top, t + 1)).T
    for kq in KQ:
        assert np.allclose(U.T @ (ops[kq] @ U), float(th[s][kq[0]])*O[s][kq], atol=1e-10)
    Ut = np.array([v for u in ladder(ops['S-'], top, twoS + 1)
                   for v in ladder(ops['L-'], u, 2*L + 1)]).T
    term[s] = {key: Ut.T @ (ops[key] @ Ut) for key in KQ + ['ls']}
    eso = np.linalg.eigvalsh(term[s]['ls'])
    assert eso[t] - eso[0] < 1e-9 and abs(eso[t + 1] - eso[0] - t/2/twoS) < 1e-9
for a, b in (('Tb', 'Yb'), ('Dy', 'Tm'), ('Ho', 'Er')):
    for k in KS:
        assert abs(term[a][(k, 0)][0, 0] + term[b][(k, 0)][0, 0]) < 1e-12

# ---------------- worked example ----------------
Bref = dict(zip(KQ, [0.3, -2e-3, 2e-2, 2e-5, 4e-4]))
aref = {kq: Bref[kq]/float(th['Er'][kq[0]]) for kq in KQ}
def levels(s, a):
    return np.linalg.eigvalsh(sum(float(th[s][kq[0]])*a[kq]*O[s][kq] for kq in KQ))
def strengths(a):
    return {k: sqrt(sum(a[kq]**2*NORM[kq] for kq in KQ if kq[0] == k)) for k in KS}
def moved(s, mom, extra=1.0):
    return {kq: aref[kq]*mom[s][kq[0]]/mom['Er'][kq[0]]*extra**(kq[0] + 1) for kq in KQ}
def check(s, a):
    E = levels(s, a); st = strengths(a); N = Nlev[s]
    sig = sqrt(sum((g[s][k]*st[k])**2 for k in KS)); D = np.ptp(E)
    assert abs(np.std(E)/sig - 1) < 1e-10 and abs(E.mean()) < 1e-10*sig
    assert 2*sig*(1 - 1e-12) <= D <= sqrt(2*N)*sig*(1 + 1e-12)
    return sig, sig*sqrt(12*(N - 1)/(N + 1)), D
def mixed(s, a, z):
    E = np.linalg.eigvalsh(sum(a[kq]*term[s][kq] for kq in KQ) + z*term[s]['ls'])
    return E[:tJ[s] + 1] - z*np.linalg.eigvalsh(term[s]['ls'])[0]
def jac_rank(s):
    a = moved(s, rk)
    v = np.linalg.eigh(sum(float(th[s][kq[0]])*a[kq]*O[s][kq] for kq in KQ))[1][:, ::2]
    Jm = np.array([np.diag(v.T @ O[s][kq] @ v)/np.linalg.norm(O[s][kq]) for kq in KQ])
    sv = np.linalg.svd(Jm, compute_uv=False)
    return int(np.sum(sv > 1e-6*sv[0]))
assert jac_rank('Er') == 5 and jac_rank('Yb') == 3
rng = np.random.default_rng(1); rat = []
for s in names:
    for _ in range(300):
        _, est, D = check(s, {kq: rng.normal()/abs(g[s][kq[0]])/sqrt(NORM[kq]) for kq in KQ})
        rat.append(D/est)
p5, p50, p95 = np.percentile(rat, [5, 50, 95])
assert 0.8 < p50 < 1.2

row = lambda v, f: ' '.join(format(float(x), f) for x in v)
print('input Er B20 B40 B44 B60 B64 (cm^-1):', row(Bref.values(), '.1e'))
print('Er a20 a40 a44 a60 a64 (cm^-1):', row(aref.values(), '.1f'))
print('Er s2 s4 s6 (cm^-1):', row(strengths(aref).values(), '.1f'))
print(f'input R = {RLIG} bohr, contraction {SHRINK} per element; 1 cm^-1 = {CM_MEV:.5f} meV')
for k in KS:
    print(f'c_{k}(m=3,2,1,0):', *[ck[k][m] for m in ms[:4]])
print('ion 2J | Q2 Q4 Q6 | theta2 theta4 theta6 (exact, dimensionless)')
for s in names:
    print(s, tJ[s], '|', *Q[s].values(), '|', *th[s].values())
print('ion theta2 theta4 theta6 | g2 g4 g6 (dimensionless)')
for s in names:
    print(s, row(th[s].values(), '.4e'), '|', row(g[s].values(), '.4f'))
print('ion <r2> <r4> <r6> (bohr^k) ZORA | nonrel | penetrated | zeta (cm^-1)')
for s in names:
    print(s, row(rk[s].values(), '.3f'), '|', row(rk_nr[s].values(), '.3f'), '|',
          row(rk_pen[s].values(), '.3f'), '|', f'{zeta[s]:.0f}')
print('ion <r^k>/<r^k>_Er k=2,4,6: ZORA | nonrel (dimensionless)')
for s in names:
    print(s, row([rk[s][k]/rk['Er'][k] for k in KS], '.3f'), '|',
          row([rk_nr[s][k]/rk_nr['Er'][k] for k in KS], '.3f'))
print('ion transferred B20 B40 B44 B60 B64 (cm^-1)')
for s in names:
    a = moved(s, rk)
    print(s, row([float(th[s][kq[0]])*a[kq] for kq in KQ], '.3e'))
print('ion N | |g_k|s_k k=2,4,6, sigma | bounds | est, Delta (cm^-1) | Delta/est | Delta (meV)')
for s in names:
    a = moved(s, rk); sig, est, D = check(s, a); st = strengths(a)
    assert abs(D/est - 1) < 0.3
    print(s, Nlev[s], '|', row([abs(g[s][k])*st[k] for k in KS] + [sig], '.1f'), '|',
          f'{2*sig:.0f} {sqrt(2*Nlev[s])*sig:.0f} | {est:.0f} {D:.0f} | {D/est:.3f} | {D*CM_MEV:.1f}')
print('ion Delta: nonrel, const a, contraction, penetration, J-mixed | max J-mix shift (cm^-1)')
for s, Z in IONS.items():
    a = moved(s, rk); E0 = levels(s, a); Em = mixed(s, a, zeta[s])
    shift = np.max(abs(Em - E0)); shift10 = np.max(abs(mixed(s, a, 10*zeta[s]) - E0))
    assert 6 < shift/shift10 < 15   # second order in field/zeta; third order gives the slack
    var = [moved(s, rk_nr), aref, moved(s, rk, 1/(1 - SHRINK*(Z - 68))), moved(s, rk_pen)]
    print(s, row([np.ptp(levels(s, v)) for v in var] + [np.ptp(Em)], '.0f'), '|', f'{shift:.1f}')
print(f'random fields ({len(rat)}): Delta/est 5%, 50%, 95% = {p5:.3f} {p50:.3f} {p95:.3f}')
r_th, r_g = float(th['Yb'][6]/th['Er'][6]), g['Yb'][6]/g['Er'][6]
assert r_th > 10*r_g
print(f"Yb/Er theta6 {r_th:.1f}, g6 {r_g:.3f}; Jacobian rank Er {jac_rank('Er')}, Yb {jac_rank('Yb')}")
EY = levels('Yb', moved('Yb', rk))[::2]
print('Yb doublets (cm^-1):', row(EY - EY[0], '.1f'))
print('no test failed')
```

Running it gives:

```
input Er B20 B40 B44 B60 B64 (cm^-1): 3.0e-01 -2.0e-03 2.0e-02 2.0e-05 4.0e-04
Er a20 a40 a44 a60 a64 (cm^-1): 118.1 -45.0 450.4 9.7 193.2
Er s2 s4 s6 (cm^-1): 118.1 88.5 26.2
input R = 4.5 bohr, contraction 0.005 per element; 1 cm^-1 = 0.12398 meV
c_2(m=3,2,1,0): -1/3 0 1/5 4/15
c_4(m=3,2,1,0): 1/11 -7/33 1/33 2/11
c_6(m=3,2,1,0): -5/429 10/143 -25/143 100/429
ion 2J | Q2 Q4 Q6 | theta2 theta4 theta6 (exact, dimensionless)
Tb 12 | -1/3 1/11 -5/429 | -1/99 2/16335 -1/891891
Dy 15 | -1/3 -4/33 25/429 | -2/315 -8/135135 4/3864861
Ho 16 | -2/15 -1/11 -50/429 | -1/450 -1/30030 -5/3864861
Er 15 | 2/15 1/11 50/429 | 4/1575 2/45045 8/3864861
Tm 12 | 1/3 4/33 -25/429 | 1/99 8/49005 -5/891891
Yb 7 | 1/3 -1/11 5/429 | 2/63 -2/1155 4/27027
ion theta2 theta4 theta6 | g2 g4 g6 (dimensionless)
Tb -1.0101e-02 1.2244e-04 -1.1212e-06 | -0.3761 0.5316 -0.2803
Dy -6.3492e-03 -5.9200e-05 1.0350e-06 | -0.3599 -0.6090 0.9985
Ho -2.2222e-03 -3.3300e-05 -1.2937e-06 | -0.1424 -0.4396 -1.8363
Er 2.5397e-03 4.4400e-05 2.0699e-06 | 0.1440 0.4567 1.9969
Tm 1.0101e-02 1.6325e-04 -5.6061e-06 | 0.3761 0.7088 -1.4013
Yb 3.1746e-02 -1.7316e-03 1.4800e-04 | 0.4364 -0.9117 1.0712
ion <r2> <r4> <r6> (bohr^k) ZORA | nonrel | penetrated | zeta (cm^-1)
Tb 0.883 2.028 9.910 | 0.805 1.618 6.812 | 0.883 2.017 9.569 | 1971
Dy 0.839 1.849 8.767 | 0.765 1.475 6.009 | 0.839 1.841 8.488 | 2191
Ho 0.799 1.696 7.821 | 0.729 1.351 5.340 | 0.799 1.689 7.589 | 2427
Er 0.763 1.563 7.029 | 0.696 1.243 4.776 | 0.763 1.557 6.833 | 2678
Tm 0.730 1.446 6.360 | 0.666 1.148 4.296 | 0.730 1.441 6.192 | 2946
Yb 0.700 1.344 5.790 | 0.638 1.064 3.886 | 0.700 1.339 5.644 | 3230
ion <r^k>/<r^k>_Er k=2,4,6: ZORA | nonrel (dimensionless)
Tb 1.158 1.298 1.410 | 1.156 1.302 1.426
Dy 1.100 1.183 1.247 | 1.099 1.187 1.258
Ho 1.048 1.085 1.113 | 1.047 1.087 1.118
Er 1.000 1.000 1.000 | 1.000 1.000 1.000
Tm 0.957 0.926 0.905 | 0.957 0.923 0.900
Yb 0.917 0.860 0.824 | 0.917 0.856 0.814
ion transferred B20 B40 B44 B60 B64 (cm^-1)
Tb -1.381e+00 -7.157e-03 7.157e-02 -1.527e-05 -3.055e-04
Dy -8.249e-01 3.156e-03 -3.156e-02 1.247e-05 2.494e-04
Ho -2.750e-01 1.628e-03 -1.628e-02 -1.391e-05 -2.782e-04
Er 3.000e-01 -2.000e-03 2.000e-02 2.000e-05 4.000e-04
Tm 1.141e+00 -6.806e-03 6.806e-02 -4.901e-05 -9.802e-04
Yb 3.438e+00 6.708e-02 -6.708e-01 1.178e-03 2.356e-02
ion N | |g_k|s_k k=2,4,6, sigma | bounds | est, Delta (cm^-1) | Delta/est | Delta (meV)
Tb 13 | 51.4 61.0 10.3 80.5 | 161 410 | 258 241 | 0.932 | 29.8
Dy 8 | 46.8 63.8 32.6 85.5 | 171 342 | 261 238 | 0.911 | 29.5
Ho 17 | 17.6 42.2 53.5 70.4 | 141 410 | 230 166 | 0.721 | 20.6
Er 8 | 17.0 40.4 52.3 68.2 | 136 273 | 209 161 | 0.773 | 20.0
Tm 13 | 42.5 58.0 33.2 79.2 | 158 404 | 254 221 | 0.869 | 27.4
Yb 4 | 47.3 69.4 23.1 87.1 | 174 246 | 234 233 | 0.996 | 28.9
ion Delta: nonrel, const a, contraction, penetration, J-mixed | max J-mix shift (cm^-1)
Tb 241 197 227 240 235 | 14.5
Dy 239 205 227 238 238 | 3.9
Ho 166 152 161 166 165 | 1.7
Er 161 161 161 161 162 | 0.8
Tm 220 238 226 221 221 | 0.7
Yb 232 266 243 233 234 | 1.2
random fields (1800): Delta/est 5%, 50%, 95% = 0.805 0.931 1.056
Yb/Er theta6 71.5, g6 0.536; Jacobian rank Er 5, Yb 3
Yb doublets (cm^-1): 0.0 100.2 174.8 232.8
no test failed
```
